# Exact Boltzmann transport for elastic scattering in a multisubband wire

An electron travels along a thin doped semiconductor wire. Its transverse motion is quantised, so at a given energy it has a few possible states of motion: one subband or another, to the right or to the left. A dopant may turn it back, or pass it forward into another subband where it moves at a different speed and is turned back at a different rate. How much current flows therefore depends on the whole network of transitions. A relaxation time worked out for each state separately need not describe it.

If scattering conserves energy, the network at each energy is finite, and the linearised Boltzmann equation becomes a small linear system. "Exact" below means an exact solution of that equation with golden-rule rates. Interference between scattering events, strong scattering and energy loss lie outside it.

## One subband: two states

Let the electron charge be $-e$, the field $F$ point along $x$, and the spin degeneracy be 2. Disorder is weak, static and spin-conserving. Write the averaged squared matrix element between states $i$ and $j$ as $S_{ij}/L$, with $L$ the normalisation length and $S_{ij}=S_{ji}$. The golden rule, summed over final wave numbers, gives

$$\Gamma_{ij}=\frac{2\pi}{\hbar}\,\frac{S_{ij}}{L}\,L\!\int\!\frac{dk'}{2\pi}\,\delta(E-E')
=\frac{S_{ij}}{\hbar^2|v_j|},$$

because $dk'=dE'/(\hbar|v_j|)$. Dividing by the speed of the initial state turns the rate into a probability per unit length,

$$G_{ij}=\frac{\Gamma_{ij}}{|v_i|}=\frac{S_{ij}}{\hbar^2|v_i||v_j|}=G_{ji}.$$

This formula was tested on a two-channel Schrödinger wave with $\hbar=m=1$, wave numbers 1.2 and 0.8, and a potential $Ue^{-2x^2}$ with $U_{11}=10^{-3}$, $U_{22}=-5\times10^{-4}$, $U_{12}=7\times10^{-4}$. The interchannel probabilities agreed with $|\tilde V_{12}(q)|^2/(v_1v_2)$, $\tilde V$ being the Fourier transform of the potential, to $6\times10^{-4}$ backward and $4\times10^{-4}$ forward, relative to the formula.

In the steady state the drift due to $\hbar\dot k=-eF$ balances collisions:

$$-\frac{eF}{\hbar}\frac{\partial f_i}{\partial k}=\sum_j\Gamma_{ij}(f_j-f_i).$$

The Pauli factors have cancelled, since the probabilities of $i\to j$ and $j\to i$ are equal and $f_j(1-f_i)-f_i(1-f_j)=f_j-f_i$. To first order in $F$ the left side is $-eFv_i f_0'$, with $f_0'=\partial f_0/\partial E$. Set $f_i=f_0+eF\lambda_i f_0'$. All states in the sum have the same energy, so $eFf_0'$ is a common factor and drops out:

$$\sum_j\Gamma_{ij}(\lambda_i-\lambda_j)=v_i .$$

Division by $|v_i|$ gives, with $s_i=\mathrm{sign}\,v_i$,

$$\sum_jG_{ij}(\lambda_i-\lambda_j)=s_i. \qquad (1)$$

For one subband with backscattering $r$ per unit length, the right mover obeys $r(\lambda_+-\lambda_-)=1$, and the left mover obeys the same equation. Only the difference is fixed. The symmetric choice is $\lambda_\pm=\pm1/(2r)$.

The current is the sum over occupied states, with a factor 2 for spin:

$$J=-2e\int\!\frac{dk}{2\pi}\,v\,eF\lambda f_0'
=\frac{2e^2}{h}F\int\!dE\,(-f_0')\,\Lambda(E),\qquad \Lambda=\sum_i s_i\lambda_i, \qquad (2)$$

where $dk=dE/(\hbar|v|)$ left $v/|v|=s$. The conductivity $\sigma=J/F$ of a wire has the unit S m. For one subband $\Lambda=1/r$, the mean distance to a backscattering event.

## Two subbands by hand

Now let subbands 1 and 2 be open. Their internal backscattering is $r_1$ and $r_2$; transitions between them have strength $p$ forward and $c$ backward. Take $\lambda(-k)=-\lambda(k)$, as time reversal permits. Equation (1) for right mover 1 reads

$$p(\lambda_1-\lambda_2)+r_1(\lambda_1+\lambda_1)+c(\lambda_1+\lambda_2)=1,$$

and similarly for 2. Collecting terms,

$$\begin{pmatrix}p+c+2r_1&c-p\\c-p&p+c+2r_2\end{pmatrix}
\begin{pmatrix}\lambda_1\\\lambda_2\end{pmatrix}=\begin{pmatrix}1\\1\end{pmatrix}.$$

Choose $r_1=1$, $r_2=3$, $p=4$, $c=1$, all per µm. The matrix has diagonal $7,11$ and off-diagonal $-3$, so its determinant is $77-9=68$. Then $\lambda_1=(11+3)/68=14/68$ and $\lambda_2=(7+3)/68=10/68$, and

$$\Lambda=2(\lambda_1+\lambda_2)=\tfrac{48}{68}=\tfrac{12}{17}\approx0.71\ \text{µm}.$$

In symbols, the determinant is $(p+c+2r_1)(p+c+2r_2)-(p-c)^2=4pc+2(p+c)(r_1+r_2)+4r_1r_2$, and the numerators are $2p+2r_2$ and $2p+2r_1$. Hence

$$\Lambda=\frac{2(2p+r_1+r_2)}{2pc+(p+c)(r_1+r_2)+2r_1r_2}. \qquad (3)$$

With $p=c=0$ this is $1/r_1+1/r_2$: two wires in parallel. With $p\to\infty$ it is $4/(r_1+r_2+2c)$: fast forward exchange forces $\lambda_1=\lambda_2$, and only the sum of the backscattering strengths matters.

Two approximations can be compared on the same numbers. Replacing $\lambda_j/\lambda_i$ by $v_j/v_i$ gives the momentum-relaxation formula

$$\lambda_i\approx\frac{s_i}{\sum_jG_{ij}(1-v_j/v_i)}.$$

If $v_1=2v_2$, the denominators are $4(\tfrac12)+2+1(\tfrac32)=\tfrac{11}{2}$ and $4(-1)+6+1(3)=5$, so $\Lambda\approx2(\tfrac2{11}+\tfrac15)=\tfrac{42}{55}\approx0.76$ µm. The term $4(-1)$ is a warning: with the other strengths fixed, $p>9$ makes the approximate $\lambda_2$ negative, while the solution above stays positive.

Dropping in-scattering altogether gives $\lambda_1=1/(4+1+1)$ and $\lambda_2=1/(4+1+3)$, hence $\Lambda\approx2(\tfrac16+\tfrac18)=\tfrac7{12}\approx0.58$ µm.

## The general system

In general, the states in (1) are all solutions of $E_n(k)=E$; a subband may contribute more than two. Sum (1) over any group of states connected by scattering. The left side cancels in pairs, so a solution requires $\sum s_i=0$ in each group: equal numbers of right and left movers. This is also sufficient, because the matrix is symmetric and its null vectors are constants on the groups. Adding such a constant leaves $\Lambda$ unchanged.

For $N$ subbands with one right and one left mover each, time reversal makes $-\lambda(-k)$ a solution whenever $\lambda(k)$ is. Their average is odd in $k$ and is also a solution. With forward couplings $G^+_{nm}$ and backward couplings $G^-_{nm}$,

$$B\lambda=\mathbf 1,\qquad
B_{nm}=\delta_{nm}\sum_l(G^+_{nl}+G^-_{nl})-G^+_{nm}+G^-_{nm},\qquad \Lambda=2\sum_n\lambda_n. \qquad (4)$$

The term $G^+_{nn}$ cancels: forward scattering into the same state does nothing. Expanding the squares confirms that

$$\varphi^TB\varphi=\tfrac12\sum_{nm}\left[G^+_{nm}(\varphi_n-\varphi_m)^2+G^-_{nm}(\varphi_n+\varphi_m)^2\right]\ge0.$$

If every $G^-_{nn}>0$, the terms $2G^-_{nn}\varphi_n^2$ make $B$ positive definite and the solution unique. If all backscattering vanishes, $B\mathbf 1=0$, so (4) has no solution and the current has no steady value.

Positivity also yields a bound. Since $\sum_n\varphi_n=\lambda^TB\varphi$ and $\lambda^TB\lambda=\Lambda/2$, the Cauchy–Schwarz inequality gives

$$\Lambda\ge\frac{2(\sum_n\varphi_n)^2}{\varphi^TB\varphi}$$

for every nonzero trial $\varphi$. The choice $\varphi_n=v_n$ describes a rigidly shifted distribution. The momentum-relaxation formula is not of this form and may lie above the solution.

The calculation then runs as follows.

1. At energy $E$, find the states, their $k$ and $v$.
2. Evaluate $S$ at the momentum transfers $k_i-k_j$ and form $G$.
3. Solve (4), or (1) with one constant fixed per group if (4) does not apply.
4. Integrate (2) separately between subband edges. On a panel from $a$ to $b$, use $E=a+(b-a)t^2$, which removes the square-root behaviour at the lower edge.

The reduction to discrete states was tested against the whole equation on a $k$ grid. The bands, with $\hbar=1$, were $-\cos k-0.8\cos2k$ and $0.5-0.7\cos k$; the strengths were $s_{nm}[1+\tfrac12\cos(k-k')]$ with $s_{11}=1$, $s_{12}=0.6$, $s_{22}=0.8$. At $E=0.55$ there are six states, four of them in the first band. The grid, with 800 points per band and a Gaussian of width 0.025 for the delta function, gave $\Lambda=1.517$. The six-state system gave 1.525, a difference of 0.5%.

## What happens at a subband edge

Let the second subband just open, so $v_2\to0$ while $S_{12}$ and $S_{22}$ stay finite. Then $r_2\propto1/v_2^2$ and $p,c\propto1/v_2$. In (3) the numerator is dominated by $r_2$ and the denominator by $(p+c)r_2\propto1/v_2^3$, with relative corrections of order $v_2$:

$$\Lambda\to\frac{2r_2}{(p+c)r_2}=\frac{2}{p+c}\propto v_2\propto\sqrt{E-E_2}.$$

The new subband offers a diverging density of final states, and the first subband loses its electrons into it. In the wire treated below, the ratio of $\Lambda$ at 0.1 and 0.4 µeV above the second edge is 0.5003, against the predicted $\tfrac12$. This is a property of the equation. The golden rule fails so close to an edge, where scattering is no longer weak, so the zero should not be expected in a real wire.

## Λ as a resistance length

Without a field, occupations along a classical wire obey $s_i\,df_i/dx=\sum_jG_{ij}(f_j-f_i)$. Far from the ends, try $f_i=a-\beta x+\beta\lambda_i$. The left side is $-\beta s_i$, and the right side is the same by (1). The flux is $\sum s_if_i=\beta\Lambda$. For unit difference between the contacts, $1=\beta(L+\ell)$, where the length $\ell$ comes from the ends. If the wire is long enough that its two end regions do not overlap, $\ell$ does not depend on $L$, and the total transmission $T=\beta\Lambda$ obeys

$$\frac1T=\frac{L+\ell}{\Lambda}.$$

For one subband the boundary conditions $f_+(0)=1$, $f_-(L)=0$ give $1=\beta(L+\Lambda)$, so $\ell=\Lambda$.

## A doped nanowire at 77 K

Consider an InGaAs-like wire, 14 nm by 20 nm, with hard walls, mass $0.045\,m_0$, static permittivity 13.9 and $2\times10^{18}$ dopants per cm³. These are rough typical parameters. All dopants are taken as ionised and randomly placed. Neutrality fixes the line density, $n=0.002\times14\times20=0.560$ per nm. The edges $\frac{\hbar^2\pi^2}{2m}(a^2/W^2+b^2/H^2)$, with $W$ and $H$ the two sides, begin at 63.5, 126.2, 191.4 and 230.6 meV. The Fermi level is at 210.9 meV, so three subbands are open there.

Each dopant has the potential $-e^2e^{-\kappa r}/(4\pi\epsilon r)$. Its Fourier transform along the wire is $-(e^2/2\pi\epsilon)K_0(\rho\sqrt{q^2+\kappa^2})$, with $\rho$ the transverse distance. Random positions remove the cross terms between dopants, leaving

$$S_{ij}(q)=N_D\!\int\!d^2r_0\left|\int\!d^2r\,\phi_i\phi_j\frac{e^2}{2\pi\epsilon}K_0\!\left(|\mathbf r-\mathbf r_0|\sqrt{q^2+\kappa^2}\right)\right|^2 .$$

The screening model is $\kappa^2=e^2(dn/d\mu)/(\epsilon WH)$, that of a uniform medium with the wire's own density of states. It gives $1/\kappa=6.4$ nm.

At the Fermi level the couplings per µm are

$$G^+:\ G_{12}=2.256,\ G_{13}=1.311,\ G_{23}=0.960;$$
$$G^-:\ G_{11}=0.082,\ G_{22}=0.303,\ G_{33}=10.361,\ G_{12}=0.089,\ G_{13}=0.306,\ G_{23}=0.303.$$

The first diagonal element is $2.256+1.311+2(0.082)+0.089+0.306=4.126$. In full,

$$B=\begin{pmatrix}4.126&-2.168&-1.005\\-2.168&4.216&-0.658\\-1.005&-0.658&23.602\end{pmatrix}\text{µm}^{-1}.$$

The solution is $\lambda=(538.6,\ 526.6,\ 80.0)$ nm, and $\Lambda=2\times1145.2=2290$ nm. A finer cross-section grid lowers these lengths by about 1%, so the last digits serve only to follow the arithmetic. Row 1 confirms it: $4.126(0.5386)-2.168(0.5266)-1.005(0.0800)=1.00$. A classical wire built by repeatedly joining slabs gives the same 2290 nm from the slope of $1/T$ between lengths $16\Lambda$ and $32\Lambda$.

The first two $\lambda_n$ are nearly equal, although the speeds are 10.7 and $8.1\times10^5$ m/s. Mostly this is because their other losses happen to be similar: with the forward exchange $G^+_{12}$ set to zero, the same system gives about 0.55 and 0.51 µm. The exchange, 2.256 per µm, draws them closer still, as in the large-$p$ limit of (3). The momentum-relaxation formula misjudges the exchange. For subband 2 its denominator is

$$2.256(-0.318)+0.960(0.521)+0.089(2.318)+2(0.303)+0.303(1.479)=1.04\ \text{µm}^{-1},$$

so it assigns 961 nm where the solution has 527 nm. Its total is 2969 nm, 30% above the exact $\Lambda$. Dropping in-scattering gives 1157 nm, about half. The rigid shift gives a lower bound of 1703 nm.

The energy dependence, with lengths in nm, is:

| $E$ (meV) | open | exact | momentum | no in-scattering |
|---|---|---|---|---|
| 125.2 | 1 | 1194 | 1194 | 2388 |
| 127.2 | 2 | 74 | 76 | 77 |
| 190.4 | 2 | 4015 | 5538 | 1263 |
| 192.4 | 3 | 531 | 551 | 414 |

With one subband the momentum formula is exact, since $\lambda_-/\lambda_+=v_-/v_+=-1$, and dropping in-scattering doubles $\Lambda$. Just above the second edge the three results nearly agree: $p+c$ dominates the loss from subband 1 in each, and $\lambda_2$ is small.

The table compares solutions of one equation; it does not predict the wire's behaviour at these energies. Every row lies about 1 meV from a subband edge, where the golden rule is unreliable. Solving the wave equation for single dopants changes the "exact" entries greatly: upward by a factor of 3 to 4 just above an edge, and downward by roughly 5 to 13 just below it, where narrow resonances with states bound beneath the next subband make the factor sensitive to energy and dopant position.

The thermal mean of $\Lambda$ is 2377 nm, so $\sigma=1.842\times10^{-10}$ S m and

$$\frac{\sigma}{en}=\frac{1.842\times10^{-10}}{(1.602\times10^{-19})(5.60\times10^{8})}=2.05\ \text{m}^2/\text{Vs}\approx2.1\times10^4\ \text{cm}^2/\text{Vs}.$$

The momentum formula gives $2.7\times10^4$ and the omission of in-scattering $1.0\times10^4$ cm²/Vs. A finer cross-section grid changes the exact result by 0.8%.

## How far the number can be trusted

Bulk InGaAs of this doping typically has a mobility of several thousand cm²/Vs, as a rough figure, so the model value is probably far too high for a real wire. One assumption that real wires break is the parabolic band. With a nonparabolicity of 1.2 per eV, at the same line density and band-edge mass, the mobility falls from $2.1\times10^4$ to $1.1\times10^4$ cm²/Vs. Alloy disorder, intrinsic to InGaAs, is left out: for an alloy potential of 0.4 to 0.6 eV, as a rough range, the golden rule lowers $\Lambda$ at the Fermi level by about 12 to 23%. Charged interface traps, dielectric mismatch, band bending and electron–electron scattering are also absent.

Screening is uncertain. Halving $\kappa$ gives $1.8\times10^4$, doubling it $3.1\times10^4$ cm²/Vs, with all else fixed.

Polar optical phonons of 34 meV, estimated as unscreened bulk modes, give a relaxation length of about 12 µm at the Fermi level in the lowest subband at 77 K. Averaging the inverse length over the thermal window shortens it to about 4 µm, still long beside $\lambda_1=0.54$ µm. At 300 K it is about 0.2 µm, and a purely elastic model no longer applies.

Wall roughness of 0.5 nm rms and 2 nm correlation length, taken as uniform across each face, gives a backscattering length of 13.6 µm in the lowest subband. This adds $2/13.6=0.147$ µm⁻¹ to $B_{11}$. From $\delta\Lambda=-2\lambda^T\delta B\,\lambda$, the change is $-2(0.5386)^2(0.147)=-0.085$ µm, or 4% of $\Lambda$. The other channels matter far more: higher transverse modes feel the walls more strongly, and roughness also couples the subbands. With all golden-rule roughness transitions among the three subbands included, $\Lambda$ at the Fermi level falls to about 1.15 µm, half its value. Roughness of this size is therefore not a small correction.

At the Fermi level one dopant scatters an electron out of its state with golden-rule probability 0.007, 0.007 and 0.024 in the three subbands. These are small, but the golden rule is already inaccurate in the third subband. Solving the wave equation for single dopants with 20 transverse modes lowers its backscattering from 10.4 to about 6.3 per µm and raises $\Lambda$ at the Fermi level by about an eighth; with only 5 modes the rise would appear as a fifth. The dopants also overlap: their summed random potential has an rms value of about 17 meV in that subband, so treating them one at a time is itself doubtful there. Near the edges even the probabilities are not small: the largest exceeds 0.1 over 15% of the thermal window. Transitions out of the states broaden the levels by $\hbar/\tau$ of 2 to 3 meV. Forward scattering within a subband does not relax the current, but it broadens the levels too: adding $\hbar v_nG^+_{nn}$ raises the golden-rule $\hbar/\tau$ to about 12, 12 and 25 meV, against $k_BT=6.6$ meV. The edge structure will therefore be strongly blurred. In the third subband the broadening even exceeds the kinetic energy along the wire, 19.5 meV, so a sharp state is a doubtful picture there.

Two conditions concern the wire's use. The classical conductance $(2e^2/h)\Lambda/L$ drops to about one quantum at $L\approx\Lambda$, so interference can be neglected in longer wires only if phase coherence is lost well within 2.3 µm. The phonons above are too rare at 77 K to ensure this; another process must. The field must also stay well below 123 V/cm, at which an electron gains $k_BT$ over $\lambda_1$. That is necessary but not sufficient, because elastic collisions remove no energy.

The numerical output below lists further energies and the remaining intermediate values.

## Computed values

```
section 14 x 20 nm, mass 0.045 m0, T 77 K, kT 6.64 meV
permittivity static 13.9, high-frequency 11.6; phonon 34 meV; Kane 1.2 /eV
doping 2.0e+18 cm^-3, line density 0.560 /nm
subband labels (width, height): [(1, 1), (1, 2), (2, 1), (1, 3), (2, 2)]
subband edges (meV): 63.5  126.2  191.4  230.6  254.1
Fermi level 210.9 meV, dn/dmu 5.21 /(eV nm), screening length 6.43 nm
two-channel wave vs golden rule, relative errors (back, forward): 6.1e-04 3.5e-04
k-grid Lam 1.5173, small system 1.5251 (model units, 6 states)
AT THE FERMI LEVEL, open subbands: 3
k (1/nm): 0.417  0.316  0.152
speed (1e5 m/s): 10.73  8.14  3.90
fwd row 1 (1/um): 12.705  2.256  1.311
fwd row 2 (1/um): 2.256  18.236  0.960
fwd row 3 (1/um): 1.311  0.960  82.898
bwd row 1 (1/um): 0.082  0.089  0.306
bwd row 2 (1/um): 0.089  0.303  0.303
bwd row 3 (1/um): 0.306  0.303  10.361
B row 1 (1/um): 4.126  -2.168  -1.005
B row 2 (1/um): -2.168  4.216  -0.658
B row 3 (1/um): -1.005  -0.658  23.602
lam_n exact (nm): 538.6  526.6  80.0
lam_n momentum-relaxation formula (nm): 472.3  960.6  51.4
lam_n without in-scattering (nm): 247.3  255.6  75.5
Lam exact 2290.4 nm, rigid-shift lower bound 1703.4 nm
Lam from slab doubling 2290.4 nm; transmission at length Lam 0.7128
ENERGY (meV), open subbands, Lam exact / momentum / no-in (nm)
93.5  1  204.7  204.7  409.4
125.2  1  1193.9  1193.9  2387.8
127.2  2  74.2  75.6  76.8
156.2  2  975.3  977.4  661.0
190.4  2  4015.1  5538.0  1262.7
192.4  3  531.4  550.9  414.4
201.4  3  1507.5  1792.6  871.4
Lam ratio at 0.1 and 0.4 ueV above second edge: 0.5003
thermal mean Lam 2377.4 nm, conductivity 1.842e-10 S m
MOBILITY exact 20531 cm2/Vs (finer section grid 20369)
mobility, momentum-relaxation formula 26805 cm2/Vs
lowest momentum-relaxation inverse length within 8 kT: 0.428 /um
mobility without in-scattering 9935 cm2/Vs
mobility with Kane bands: 11015 cm2/Vs
mobility with screening constant halved: 18018 cm2/Vs
mobility with screening constant doubled: 30738 cm2/Vs
phonon length at 77 K 11531 nm; lam_1(77 K)/phonon length 0.047
phonon length at 300 K 219 nm; lam_1(77 K)/phonon length 2.459
roughness rms 0.5 nm, correlation 2.0 nm: backscattering length 13.6 um
scattering probability per dopant at Fermi level: 0.0072  0.0070  0.0236
share of thermal window with probability above 0.1: 0.154
level broadening hbar/tau at Fermi level (meV): 2.86  2.09  3.40
field giving kT over lam_1: 123 V/cm
```
